# Why the Energy of a Charged Periodic Slab Grows with Vacuum

**Q.** I want the energy of a charged defect in an oxide slab. The slab is repeated periodically with vacuum between the copies. Surely more vacuum separates the copies and makes the answer better. What could go wrong?

**A.** Take the simplest charged slab first: a plane carrying charge $q$ per cell, spread uniformly over the lateral area $A$ and repeated along $z$ with period $L_z$, which I write as $L$. Each cell must be neutral. Otherwise the field would change by $q/(\epsilon_0A)$ across every cell, and no periodic potential could exist. The usual remedy is a uniform background of total charge $-q$. With the sheet at $z=0$, the charge density in the cell $-L/2<z<L/2$ is

$$\rho(z)=\frac{q}{A}\left[\delta(z)-\frac1L\right].$$

As vacuum is added, the background is diluted but its total charge does not change.

**Q.** Then its field should become negligible. Show me the field.

**A.** Gauss's law is $d\mathcal E/dz=\rho/\epsilon_0$. Crossing the sheet raises the field by $q/(\epsilon_0A)$. Reflection symmetry makes the field odd in $z$, so it is $+q/(2\epsilon_0A)$ just to the right of the sheet. Beyond it the background gives the constant slope $-q/(\epsilon_0AL)$, hence

$$\mathcal E(z)=\frac{q}{2\epsilon_0A}\left(1-\frac{2z}{L}\right),\qquad 0<z<\frac L2,$$

with the opposite sign at $-z$. The field vanishes at the midplane $z=L/2$, so it joins smoothly to the next cell. A uniform field could still be added without violating Gauss's law, but a periodic potential requires zero mean field, and the odd field already has that.

The dilute background does not weaken the field near the sheet. It makes the field fall to zero over a distance $L/2$. A longer cell therefore holds a field of the same peak strength over a larger volume.

**Q.** An energy needs a potential, and the zero of potential in a periodic cell is arbitrary. Is your energy arbitrary too?

**A.** No. Adding a constant $c$ to the potential changes $\tfrac12\int\rho\phi\,d^3r$ by $c/2$ times the total charge, which is zero. I choose the potential with zero average because it simplifies the background term. Integrating $\mathcal E=-d\phi/dz$ from the sheet gives

$$\phi(z)=\phi(0)-\frac{q}{2\epsilon_0A}\left(|z|-\frac{z^2}{L}\right).$$

Over the cell the average of $|z|$ is $L/4$ and that of $z^2$ is $L^2/12$. Zero average potential therefore requires

$$\phi(0)=\frac{q}{2\epsilon_0A}\left(\frac L4-\frac L{12}\right)=\frac{qL}{12\epsilon_0A}.$$

The background has constant density, so its energy is proportional to the average potential and vanishes. What remains is

$$E=\frac12q\,\phi(0)=\frac{q^2L}{24\epsilon_0A}.$$

The factor $1/2$ prevents each pair of charges from being counted twice. There is no infinite self-energy, because the potential of a uniform plane is finite on the plane.

**Q.** You made the background's contribution vanish by a choice of zero. I would like a calculation without that choice.

**A.** Use the field energy, which contains no potential. The two halves of the cell contribute equally:

$$E=2\cdot\frac{\epsilon_0A}{2}\left(\frac{q}{2\epsilon_0A}\right)^2\int_0^{L/2}\left(1-\frac{2z}{L}\right)^2dz .$$

The integral is $L/6$, so

$$E=\epsilon_0A\,\frac{q^2}{4\epsilon_0^2A^2}\,\frac L6=\frac{q^2L}{24\epsilon_0A}.$$

**Q.** A plane-wave code never handles your background explicitly. It drops the zero-wavevector term. Does it get the same energy?

**A.** Yes. Dropping that term is the same as adding the background and setting the average potential to zero. For $G=2\pi n/L$ with $n\ne0$, the sheet has the Fourier coefficient $\rho_G=q/(AL)$, and

$$E=\frac{AL}{2\epsilon_0}\sum_{G\ne0}\frac{|\rho_G|^2}{G^2}
=\frac{q^2}{2\epsilon_0AL}\;2\sum_{n=1}^{\infty}\frac{L^2}{4\pi^2n^2}.$$

Since $\sum 1/n^2=\pi^2/6$, this is again $q^2L/(24\epsilon_0A)$. The smallest wavevectors shrink as the cell grows, and the factor $1/G^2$ turns this into a growing energy.

**Q.** In bulk calculations a larger cell does help. Why is this different?

**A.** In bulk one enlarges all three directions. The sheet term is proportional to $L/A$; if $A$ grows as $L^2$, it falls as $1/L$. Adding vacuum keeps $A$ fixed. The isolated object approached in that limit is an infinite charged plane, whose field does not decay with distance and whose field energy per area is infinite.

**Q.** A slab has thickness. Spreading the charge must change the result.

**A.** It changes the constant. Let the charge be $qf(z)$ per unit length along $z$, with $\int f\,dz=1$, and let it fit inside one cell. Superposing the sheet potential found above gives

$$E=\frac{q^2}{2\epsilon_0A}\iint f(z)f(z')\left[\frac L{12}-\frac{|z-z'|}{2}+\frac{(z-z')^2}{2L}\right]dz\,dz'.$$

The bracket is unchanged when $|z-z'|$ is replaced by $L-|z-z'|$, so it holds for all separations up to $L$. Write $D$ for the average of $|z-z'|$ and $s^2$ for the variance of $f$. The average of $(z-z')^2$ is $2\langle z^2\rangle-2\langle z\rangle^2=2s^2$, so

$$E=\frac{q^2}{2\epsilon_0A}\left[\frac L{12}-\frac D2+\frac{s^2}{L}\right].$$

For a fixed profile, $D$ and $s^2$ do not depend on $L$, and the linear term is that of the sheet. The function $f$ may change sign, so surface dipoles are included; $D$ and $s^2$ are then weighted averages that need not be positive.

For charge spread uniformly over thickness $d$, a separation $u$ has probability density $2(d-u)/d^2$. This gives $D=d/3$, while $s^2=d^2/12$. The bracket becomes $(L^2-2Ld+d^2)/(12L)$, and

$$E=\frac{q^2(L-d)^2}{24\epsilon_0AL}.$$

At $d=L$ the charge cancels the background everywhere and the energy vanishes, as it must.

**Q.** My slab is HfO$_2$, with a large permittivity. It will screen the defect and reduce the slope.

**A.** It reduces the energy, but the field energy that grows with $L$ is stored in the vacuum, where there is nothing to polarize. Consider a linear, laterally uniform slab of permittivity $\varepsilon$ and thickness $d$, with the charged sheet at $z_0$ inside it. Put $u=z-z_0$ and

$$s(u)=\frac{\operatorname{sgn}u}{2}-\frac uL .$$

From here on $s(u)$ denotes this function, not the width used above. Gauss's law for the displacement gives $\mathcal D=(q/A)(s+c)$, with an unknown constant $c$. The field is $\mathcal D/(\epsilon_0\varepsilon)$ in the slab and $\mathcal D/\epsilon_0$ in vacuum.

Define $k=1-1/\varepsilon$, and let $S_1$ and $S_2$ be the integrals of $s$ and $s^2$ over the slab. With $\varepsilon(z)$ equal to 1 in vacuum, the integrals over the cell are

$$\int\frac{dz}{\varepsilon(z)}=L-kd,\qquad
\int\frac{s\,dz}{\varepsilon(z)}=-kS_1,\qquad
\int\frac{s^2dz}{\varepsilon(z)}=\frac L{12}-kS_2 .$$

Each is the vacuum integral minus $k$ times the slab part; the vacuum integrals of $1$, $s$ and $s^2$ are $L$, $0$ and $L/12$. A periodic potential needs zero total field integral, so $-kS_1+c(L-kd)=0$, or $c=kS_1/(L-kd)$.

The energy of a linear medium is half the integral of displacement times field:

$$E=\frac{q^2}{2\epsilon_0A}\int\frac{(s+c)^2}{\varepsilon(z)}dz
=\frac{q^2}{2\epsilon_0A}\left[\frac L{12}-kS_2-2ckS_1+c^2(L-kd)\right].$$

Inserting $c$, the last two terms combine to $-k^2S_1^2/(L-kd)$:

$$E=\frac{q^2}{2\epsilon_0A}\left[\frac L{12}-kS_2-\frac{k^2S_1^2}{L-kd}\right].$$

Because $|s|\le1/2$ in the slab, $|S_1|\le d/2$ and $S_2\le d/4$. Neither can cancel a term growing with $L$. For large $L$, $s^2$ tends to $1/4$ throughout the slab, so $S_2$ tends to $d/4$ and

$$E\to\frac{q^2}{24\epsilon_0A}\,(L-3kd).$$

Screening enters the constant. The position $z_0$ enters neither the slope nor the constant, but the corrections of order $1/L$.

**Q.** Put in numbers. How bad is it for a cell I might use?

**A.** Take charge $+e$, a slab 2 nm thick and a lateral cell of 1.5 nm by 1.5 nm, so $A=2.25$ nm$^2$. Rough permittivities for HfO$_2$ are 20 when the ions relax and 5 when they are clamped. These are inputs to a continuum model, not an electronic-structure calculation. With $e/\epsilon_0=18.0951$ V nm, the slope is

$$\frac{18.0951}{24\times2.25}=0.335\ \text{eV/nm}.$$

For charge $2e$ it is four times larger, 1.34 eV/nm. At $L=10$ nm the bare sheet has 3.35095 eV by the formula, and a finite-difference solution of Poisson's equation gives the same digits.

For a defect at the centre of the slab with $\varepsilon=20$, the energy is 0.23 eV at $L=4$ nm, 1.80 eV at 10 nm and 11.59 eV at 40 nm. The slab and $A$ are held fixed, so the increase comes from vacuum alone. A neutral defect has no such term, and the formation energy of the charged one inherits all of it.

**Q.** From 4 to 5 nm your energy rises by 0.20 eV, not 0.335. Is the slope universal or not?

**A.** It is the limiting slope. For a central defect $S_1=0$ by symmetry, and

$$S_2=2\int_0^{d/2}\left(\frac12-\frac uL\right)^2du=\frac d4-\frac{d^2}{4L}+\frac{d^3}{12L^2}.$$

Therefore

$$E=\frac{q^2}{24\epsilon_0A}\left[L-3kd+\frac{3kd^2}{L}-\frac{kd^3}{L^2}\right].$$

At $L=10$ nm, with $k=0.95$, the bracket is $10-5.70+1.14-0.08=5.36$ nm, which gives 1.80 eV. Differentiating the bracket gives a relative slope of $1-3kd^2/L^2+2kd^3/L^3$. Since $L>d$, this is below 1 and approaches it from below. The next nanometre costs 0.305 eV from $L=10$ nm and 0.333 eV from 40 nm, the latter 0.7% below the limit. A short series of small cells would therefore underestimate the slope.

In the sheet model, a defect 0.9 nm from the slab centre, close to a surface, costs 0.015 eV more than the central one at $L=10$ nm and 0.004 eV more at 40 nm. This counts only the laterally uniform part of the charge. A point-like defect so near the surface also interacts with its own image charge, which adds a position-dependent energy that the sheet model omits. Changing $\varepsilon$ from 20 to 5 moves the limiting constant from $-1.91$ to $-1.61$ eV. Subtracting the linear term alone is thus not a full correction.

**Q.** A defect is a point-like charge, not a sheet. You have smeared away the physics.

**A.** Separate the charge into in-plane Fourier components. The uniform component is the sheet. A component with in-plane wavevector of magnitude $g\ne0$ obeys, in vacuum,

$$\left(\frac{d^2}{dz^2}-g^2\right)\phi_g=-\frac{q}{\epsilon_0A}\delta(z),\qquad
\phi_g=\frac{q}{2\epsilon_0Ag}e^{-g|z|}.$$

The background does not contribute here, since it is laterally uniform. The copies at $z=\pm L,\pm2L,\dots$ add an energy

$$\Delta E=\frac q2\sum_{g\ne0}\frac{q}{2\epsilon_0Ag}\,2\sum_{n=1}^{\infty}e^{-ngL}
=\frac{q^2}{2\epsilon_0A}\sum_{g\ne0}\frac{1}{g\,(e^{gL}-1)},$$

which decays exponentially. The smallest $g$ is $2\pi/1.5=4.19$ nm$^{-1}$.

The remaining lateral interaction, with the infinite self-energy of each point charge removed, is a constant. An Ewald sum for point charges in vacuum puts it at $-1.87$ eV, and it changes by $2\times10^{-7}$ eV between $L=4$ and 10 nm. Lateral discreteness therefore shifts the line without tilting it. Dividing by 20, as for a homogeneous dielectric, gives an estimate of $-0.09$ eV for a defect at the slab centre, where the surfaces are far away compared with $1/g$. It does not hold for a defect close to a surface. This value is measured from the self-energy of the charge in the bulk dielectric. An isolated defect at the centre of the slab also interacts with its own images in the two surfaces, with energy $-q^2\ln(1-\beta)/(4\pi\epsilon_0\varepsilon d)$, where $\beta=(\varepsilon-1)/(\varepsilon+1)$; this is $+0.085$ eV here. Measured from that isolated defect, the lateral term is $-0.18$ eV.

The finite width along $z$ shifts the uniform component. For a Gaussian of rms width $w$, the difference of two positions has rms value $\sqrt2\,w$, so $D=2w/\sqrt\pi$. An assumed $w=0.2$ nm gives $-q^2D/(4\epsilon_0A)=-0.45$ eV in vacuum. This must not be added to the $-1.87$ eV of the point charges, because the width changes the components with $g\ne0$ too. For a spherical Gaussian charge in vacuum that does not overlap its copies, the two changes cancel once the self-energy of the isolated charge is removed. Only $q^2w^2/(2\epsilon_0AL)$ remains, which is 0.016 eV at $L=10$ nm.

**Q.** You have assumed that the charge stays on the slab. Will the electrons agree?

**A.** That depends on the sign of the charge. For a positive slab the background is negative, and an electron's potential energy rises from the slab into the vacuum. For a negative slab the background is positive, and the vacuum midplane becomes a well for electrons.

With the extra electron's charge $-e$ on a central sheet, the potential-energy drop from slab surface to midplane, in eV, is the magnitude of the potential difference in volts:

$$\Delta\phi=\frac{e}{2\epsilon_0A}\int_{d/2}^{L/2}\left(1-\frac{2z}{L}\right)dz
=\frac{e(L-d)^2}{8\epsilon_0AL}.$$

At $L=8$ nm this is $18.0951\times36/(8\times2.25\times8)=4.52$ V. Suppose the electron is bound by roughly 4 eV, measured from the potential just outside the surface. The well bottom is then below the bound level.

The electron also needs zero-point energy. At distance $y$ from the midplane its potential energy is $e^2y^2/(2\epsilon_0AL)$, which is a harmonic well with $m\omega^2=e^2/(\epsilon_0AL)$. Setting the drop equal to 4 eV plus $\hbar\omega/2$ gives $L=7.6$ nm, where $\hbar\omega/2=0.14$ eV.

Beyond this length, a calculation whose basis can describe the vacuum state can lower its energy by moving a fraction of the extra electron off the slab. Only a fraction leaves, because the well is made by the charge that stays behind and becomes shallower as charge moves out. The fixed-charge formula then no longer describes its ground state. The onset depends on the assumed binding energy and on $A$; it is not a general limit on cell length.

**Q.** And the positive slab? Its internal field might break down the oxide.

**A.** Beside a central sheet the field is 40.2 MV/cm in vacuum, hence 2.0 MV/cm for $\varepsilon=20$ and 8.0 MV/cm for $\varepsilon=5$. A rough breakdown field for HfO$_2$ is 5 MV/cm, so the clamped-ion value lies above it. Breakdown in a device, however, involves transport and damage, which a static calculation does not contain. The relevant comparison for the model is the potential drop from slab centre to surface. At $L=10$ nm it is 0.18 V for $\varepsilon=20$ and 0.72 V for $\varepsilon=5$, both small beside a gap of roughly 5.5 eV. For the sheet 0.9 nm off centre, the drop to the far surface is about twice as large, 0.37 V and 1.45 V, still well below the gap. This bending alone does not drive electrons across the gap.

**Q.** Does a real gate oxide store these electron-volts?

**A.** Not in this form. One charge per 2.25 nm$^2$ is $4.4\times10^{13}$ cm$^{-2}$, or 7.1 uC/cm$^2$. That is far above a rough trapped-charge density of $10^{12}$ cm$^{-2}$, for which $A=100$ nm$^2$. At fixed $L=10$ nm and fixed slab, the sheet energy per defect would fall to $1.80\times2.25/100=0.04$ eV. This is only the laterally uniform part. At such a spacing the lateral term of a central defect, measured from an isolated defect in the same slab, is about $-0.08$ eV, larger in magnitude than the sheet term, so the sheet alone no longer describes the periodic error.

A device also breaks the assumption of a uniform background: the compensating charge sits largely in the gate or the semiconductor. Suppose it forms a plane at distance $t$ from the defect sheet, within the oxide, with no other field present. The field between the planes is $q/(\epsilon_0\varepsilon A)$, and the energy is

$$E=\frac{\epsilon_0\varepsilon}{2}\left(\frac{q}{\epsilon_0\varepsilon A}\right)^2At=\frac{q^2t}{2\epsilon_0\varepsilon A}.$$

For $t=1$ nm, $\varepsilon=20$ and the original $A=2.25$ nm$^2$, this is $18.0951/(2\times20\times2.25)=0.20$ eV, against 1.80 eV with the background at $L=10$ nm. It contains no $L$, because the field ends on the countercharge instead of filling the vacuum.

**Q.** So what should I do with my slab calculation?

**A.** Do not look for convergence by adding vacuum at fixed $A$. Either enlarge both lateral sides in proportion to $L$, so that the periodic electrostatic energy eventually falls as $1/L$, or remove that energy with a model that includes the slab's dielectric profile and the defect's position. The $1/L$ law sets in only when the sides are much longer than $\varepsilon d$, which is 40 nm for the slab with relaxed ions, so it should not be used to extrapolate from ordinary cells. Enlarging $A$ alone is not enough: at fixed $L$ the copies along $z$ form lines of charge, whose energy grows logarithmically once their spacing is large. The target must be stated too: an isolated defect and a defect with a nearby countercharge have different energies. For a negative slab, first verify that all of the extra charge is still on it. The numerical output lists the energies for the intermediate cell lengths.

## Calculated quantities

```
e/epsilon0 = 18.0951 V nm
lateral side = 1.50 nm, area = 2.250 nm2
slab thickness = 2.00 nm
permittivity, relaxed ions (rough) = 20
permittivity, clamped ions (rough) = 5
near-surface defect: 0.90 nm from slab centre
sheet charge = 7.121 uC/cm2
slope for charge e = 0.3351 eV/nm
slope for charge 2e = 1.3404 eV/nm
Bare sheet, Lz = 10 nm:
  potential at sheet = 6.702 V
  drop to midplane = 10.053 V
  energy, formula = 3.35095 eV
  energy, solver = 3.35095 eV
Energies in eV; columns: Lz (nm), bare sheet,
  central eps 20, near-surface eps 20, central eps 5
     4   1.3404   0.2262   0.2630   0.4021
     6   2.0106   0.6665   0.6916   0.8787
     8   2.6808   1.2084   1.2275   1.4409
    10   3.3509   1.7974   1.8127   2.0427
    20   6.7019   4.9765   4.9842   5.2489
    40  13.4038  11.5877  11.5915  11.8744
Cost of the next 1 nm of vacuum, central, eps 20:
  from Lz = 4 nm: 0.2014 eV
  from Lz = 10 nm: 0.3048 eV
  from Lz = 20 nm: 0.3266 eV
  from Lz = 40 nm: 0.3328 eV
large-Lz constant, eps 20 = -1.9100 eV
large-Lz constant, eps 5 = -1.6085 eV
Effects outside the sheet model:
  lateral point-charge term, vacuum = -1.8721 eV
  same over eps 20 (estimate) = -0.0936 eV
  its spread, Lz 4 to 10 nm = 2.0e-07 eV
  rms charge width (assumed) = 0.20 nm
  width shift, vacuum = -0.4537 eV
  same over eps 20 (estimate) = -0.0227 eV
  field beside bare sheet = 40.21 MV/cm
  slab field, eps 20 = 2.01 MV/cm
  slab bending, eps 20, Lz 10 nm = 0.181 V
  slab field, eps 5 = 8.04 MV/cm
  slab bending, eps 5, Lz 10 nm = 0.724 V
  breakdown field (rough) = 5 MV/cm
  band gap (rough) = 5.5 eV
Negative slab, charge -e, central sheet:
  electron binding energy (rough) = 4.0 eV
  surface-to-midplane drop, Lz 8 nm = 4.524 V
  spilling onset, no zero-point = 7.44 nm
  zero-point energy at onset = 0.142 eV
  spilling onset with zero-point = 7.59 nm
```
